IONISATION BY FAST ELECTRONS: BETHE ASYMPTOTE AND BINARY-ENCOUNTER-BETHE FORMULA
Solution key

Conventions. An electron of speed v and kinetic energy T hits a target at rest. β = v/c, γ = 1/√(1 − β²), m is the electron mass, a0 the Bohr radius and R the Rydberg energy. The energy loss is E = ħω and the momentum transfer is ħq. An orbital holds N electrons of binding energy B and mean kinetic energy U. The slower of the two outgoing electrons has energy W, so E = W + B. Reduced variables are t = T/B, u = U/B and w = W/B. At non-relativistic speed T = mv²/2. The oscillator strength per unit energy is df/dE, and ln is the natural logarithm.


PROBLEM 1. The field that a fast electron offers to a dipole

A charge moves in vacuum on a straight line along z. Find how the squared electric field at frequency ω depends on the transverse wave vector q⊥. Integrate it over q⊥² up to a cutoff qc² with qc ≫ ω/v.

Solution. The straight path fixes ω = q·v, hence qz = ω/v. In the Lorenz gauge the scalar potential is proportional to 1/(q² − ω²/c²), and the vector potential is v/c² times the scalar one. The field is therefore proportional to

(q − ωv/c²) / (q² − ω²/c²).

Its z component has the numerator (ω/v)(1 − β²) = ω/(vγ²). The denominator is q⊥² + ω²/v² − ω²/c² = q⊥² + ω²/(v²γ²). With x = q⊥² and a = ω²/(v²γ²) the squared field is proportional to

(x + a/γ²) / (x + a)² = 1/(x + a) − β²a/(x + a)²,

because 1/γ² = 1 − β². Integration from 0 to X gives

ln(1 + X/a) − β²X/(X + a).

For X = qc² ≫ a this becomes

J = ln(qc²v²γ²/ω²) − β² = ln(β²γ²) − β² + ln(ħ²qc²c²/E²).

The last logarithm does not contain v. For c → ∞ the integrand reduces to dx/(x + ω²/v²) = dq²/q², the weight of the unretarded Coulomb interaction.


PROBLEM 2. The Bethe asymptote

In the first Born approximation with the Coulomb interaction,

dσ/dE = [8πa0²R²/(mv²E)] ∫ [df(q,E)/dE] dq²/q²,

where df(q,E)/dE is the generalised oscillator strength, which tends to df/dE for q → 0. Use Problem 1 to find the ionisation cross section of a randomly oriented target at high speed, relativistic speeds included.

Solution. Premises: v is so large that a cutoff qc exists which is far above E/(ħv) and still in the dipole region, for the losses E that contribute. Beyond qc the unretarded Coulomb form is used with its upper limit set to infinity.

Below qc the target responds as a dipole. After averaging over orientation its excitation rate is proportional to the squared field, so dq²/q² is replaced by the weight of Problem 1, and the integral becomes (df/dE) J. The factor 1/v² belongs to the straight path and stays the same at relativistic speed. Above qc the integral does not depend on v. Summing both parts over all ionising losses gives

σ = [8πa0²R/(mv²)] { M² [ln(β²γ²) − β²] + C },

M² = ∫ (R/E)(df/dE) dE,

C = ∫ (R/E) { (df/dE) ln(ħ²qc²c²/E²) + ∫ [df(q,E)/dE] dq²/q² } dE,

with the inner integral running from qc² to infinity. Moving qc within the dipole region shifts the two terms of C by opposite amounts, so C is independent of this choice.

A Fano plot shows σmv²/(8πa0²R) against ln(β²γ²) − β². Under the premises it is a straight line of slope M² and intercept C. For β ≪ 1 the prefactor is 4πa0²R/T, and the bracket becomes M² ln(2T/mc²) + C.


PROBLEM 3. The slope for atomic hydrogen

For the 1s state put E = R(1 + k²). The non-relativistic continuum oscillator strength is

R df/dE = (128/3)(1 + k²)⁻⁴ exp[−(4/k) arctan k] / [1 − exp(−2π/k)].

Compute M² for ionisation and confirm it by a route that uses bound states.

Solution. With dE = 2Rk dk,

M² = ∫ [2k/(1 + k²)] (R df/dE) dk from 0 to ∞ = 0.283.

For the second route write the oscillator strength of a transition as f = (E/R)|⟨x⟩|²/a0², where ⟨x⟩ is the dipole matrix element. Then f R/E = |⟨x⟩|²/a0². Closure over all final states, bound and free, gives ⟨x²⟩/a0² = ⟨r²⟩/(3a0²) = 1 for the 1s state. The bound levels n ≥ 2 have E/R = 1 − 1/n² and

f(n) = (256/3) n⁵ (n − 1)^(2n−4) / (n + 1)^(2n+4).

Dividing by E/R and subtracting from the closure value leaves

M² = 1 − Σ (256/3) [(n − 1)/(n + 1)]^(2n) / [n³(1 − 1/n²)⁵], n = 2, 3, …

The sum reproduces the integral. The continuum holds an oscillator strength of 0.435 out of a total of 1; the rest belongs to discrete excitation.


PROBLEM 4. The binary term

Rutherford's law for a free electron at rest struck by another electron reads dσ/dW = (4πa0²R²/T)/W². Include exchange for unpolarised electrons, with the relative phase of the direct and exchange amplitudes set to zero. Introduce binding and integrate over W.

Solution. The direct amplitude is proportional to f = 1/W and the exchange amplitude to g = 1/(T − W). A quarter of the spin pairs are singlets with amplitude f + g, and three quarters are triplets with f − g:

(f + g)²/4 + 3(f − g)²/4 = f² + g² − fg.

This is the Mott form with the stated phase. For a bound electron the energy transfer is W + B, so W in the direct amplitude is replaced by W + B. The two outgoing electrons share T − B, and exchanging them means W → T − B − W, which turns W + B into T − W. The pair of denominators is therefore W + B and T − W. For N electrons, with

S = 4πa0²N(R/B)²,

the result in reduced variables is

dσ/dw = (S/t) { 1/(w + 1)² − 1/[(w + 1)(t − w)] + 1/(t − w)² }.

Since W belongs to the slower electron, w runs from 0 to (t − 1)/2. The substitution w → t − 1 − w exchanges w + 1 and t − w. The two squared terms together therefore equal the integral of 1/(w + 1)² from 0 to t − 1, which is 1 − 1/t. For the interference term use

1/[(w + 1)(t − w)] = [1/(w + 1) + 1/(t − w)]/(t + 1),

whose integral is ln t/(t + 1) by the same substitution. Hence

σ(binary) = (S/t) [1 − 1/t − ln t/(t + 1)].

It vanishes at t = 1.


PROBLEM 5. The dipole term with a model oscillator strength

Take df/dw = N/(w + 1)² as the orbital's oscillator strength. Check its sum, find its M², and integrate the logarithmic part of the non-relativistic Bethe cross section. Treat the two outgoing electrons symmetrically.

Solution. The integral of N/(w + 1)² from 0 to ∞ is N, so the model places the full oscillator strength of N electrons in the ionising continuum. With E = B(w + 1),

M² = (R/B) ∫ N/(w + 1)³ dw = NR/(2B).

The part of the Bethe cross section that grows logarithmically is [4πa0²R²/(TE)](df/dE) ln T. The scale inside the logarithm is chosen as B, so that the term vanishes at threshold:

dσ/dw = (S/t) ln t/(w + 1)³.

Adding the exchanged partner gives

dσ/dw = (S/t) ln t [1/(w + 1)³ + 1/(t − w)³].

Integration from 0 to (t − 1)/2 again equals that of the first term from 0 to t − 1:

σ(dipole) = (S/t) (ln t/2)(1 − 1/t²).

The added partner leaves the leading logarithm unchanged, because its integral, ½[4/(t + 1)² − 1/t²], tends to zero for large t.


PROBLEM 6. Joining the two terms

Give the binary term an unknown constant weight κ and add the dipole term. Fix κ from Bethe's stopping theorem, by which the energy-loss cross section ∫E dσ of N electrons has the leading term (8πa0²R²N/T) ln T at high non-relativistic T. Then let the target's attraction act on the incident electron and write down the total.

Solution. Since SB/t = 4πa0²NR²/T, the theorem demands 2(SB/t) ln t. The model has its whole oscillator strength in the continuum, so ionisation must supply all of this.

Multiply the differential cross section by E = B(w + 1) and keep terms that grow as ln t:

• The direct binary term gives κ∫dw/(w + 1), hence κ ln t.
• The interference and exchange binary terms give finite constants, since w reaches at most (t − 1)/2.
• The direct dipole term gives ln t ∫dw/(w + 1)², hence ln t.
• The exchanged dipole term gives a contribution of order (ln t)/t, which tends to zero.

The sum is (κ + 1) ln t = 2 ln t, so κ = 1. Close and distant collisions supply equal shares of the leading stopping logarithm.

The prefactor 1/t comes from the kinetic energy of the incident electron. An orbital electron has total energy −B and kinetic energy U, hence potential energy −(U + B). The model assumes that the incident electron gains the same amount U + B at the encounter. This replaces T by T + U + B in the prefactor, that is, t by t + u + 1. The result is the binary-encounter-Bethe (BEB) formula

σ = [S/(t + u + 1)] [ (ln t/2)(1 − 1/t²) + 1 − 1/t − ln t/(t + 1) ],

for t ≥ 1, with S = 4πa0²N(R/B)². Below t = 1 the orbital does not contribute.


PROBLEM 7. Slope and intercept of the joined formula

Find the high-energy limit of the BEB formula and its M² and C in the notation of Problem 2. Compare the slope with Problem 3.

Solution. For t → ∞ the bracket minus (ln t)/2 tends to 1, and t + u + 1 may be replaced by t. Thus

σ → (S/t)[(ln t)/2 + 1] = (4πa0²R/T) M² [ln(T/B) + 2], M² = NR/(2B).

The slope is that of the model oscillator strength, as it must be. To obtain C, compare with the form for β ≪ 1 in Problem 2, M² ln(2T/mc²) + C. This gives

C = M² [2 + ln(mc²/(2B))].

Since C does not depend on v, this value can also be used in the relativistic asymptote.

For hydrogen N = 1 and B = R, so the BEB slope is 1/2. This is 1.76 times the value from Problem 3. The model strength sums to 1 in the continuum, where the 1s state has 0.435.


PROBLEM 8. A model of N₂, summed over its valence orbitals

Nitrogen gas is crossed by electrons. Describe N₂ by four valence levels with occupations, binding energies and kinetic energies that are assumed, round parameters:

Level | N | B (eV) | U (eV)
2σg | 2 | 40 | 70
2σu | 2 | 20 | 60
1πu | 4 | 17 | 45
3σg | 2 | 16 | 55

(a) Compute the valence ionisation cross section at T = 100 eV and 1000 eV, and compare it with the non-relativistic Bethe asymptote.
(b) Compute it at T = 200 keV. Find the mean free path for valence ionisation at a pressure of 1000 Pa and a temperature of 300 K, treating the gas as ideal.

Each orbital is treated as independent, and each vacancy counts as one ionisation. The results are those of the model.

Solution (a). Each level has its own S, t and u, so the BEB formula is evaluated level by level before summing. For the 1πu level at the lower energy, t = 5.88, u = 2.65 and S = 9.02 Å². The cross sections in Å² are:

Level | T = 100 eV | T = 1000 eV
2σg | 0.112 | 0.0717
2σu | 0.472 | 0.172
1πu | 1.36 | 0.426
3σg | 0.705 | 0.227
Sum | 2.64 | 0.897

The 1πu level, with four electrons, gives the largest contribution at both energies. The 2σg level gives the smallest.

The asymptote of Problem 7, summed over the levels, gives 6.10 Å² and 0.993 Å². These are 2.31 and 1.11 times the BEB sums. The ratio is closer to 1 at the higher energy.

Solution (b). The speed is now relativistic. With mc² = 511 keV,

γ = 1 + T/mc² = 1.39, β² = 1 − 1/γ² = 0.483.

The asymptote is linear in M² and C, so both are summed over levels:

M² = Σ NR/(2B) = 3.47,
C = Σ [NR/(2B)] [2 + ln(mc²/(2B))] = 40.0.

The speed-dependent term is M²[ln(β²γ²) − β²] = −1.91. It is negative here, and C outweighs it. Inserting mv² = mc²β² in the prefactor yields

σ = [8πa0²R/(mc²β²)] {M²[ln(β²γ²) − β²] + C} = 0.0148 Å².

Inserting the same T in the non-relativistic BEB formula would give 0.00936 Å². The relativistic result is larger by a factor of 1.58.

The ideal gas has number density p/(kΘ), where k is here the Boltzmann constant and Θ the temperature. The mean free path for valence ionisation is therefore

λ = kΘ/(pσ) = 2.81 cm.

At fixed temperature and electron energy, λ is inversely proportional to the pressure.